# How differential contraction under metal gates can create unintended silicon dots: test program

```python
"""
Result under test: a metal gate that contracts more than silicon on cooling
strains the silicon and makes lateral wells in its conduction-band edge,
  dE = Xd*(exx+ezz) + Xu*ezz
     = [Xd-(Xd+Xu)*C12/C11]*exx + (Xd+Xu)*szz/C11       (z valleys).
Surface stresses szz = P cos(kx), sxz = S sin(kx) on a silicon half-space give
  exx = [-b*s11*S + (sqrt(s11*s33)+s13)*P] cos(kx),
  b^2 = (2*s13+s55)/s11 + 2*sqrt(s33/s11).
x: across the gate; y: along the long gate (plane strain); z: into silicon.
exx, ezz: strains relative to freely cooled silicon; szz, sxz: stresses.
Xd, Xu: deformation potentials; Cij: stiffness; sij: plane-strain compliance.
Lengths in nm, stresses in GPa, line forces in N/m, energies in meV.
Material constants are rough typical values for Al, SiO2 and Si.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline, interp1d
from scipy.linalg import eigh_tridiagonal
from scipy.signal import find_peaks
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import ai_zeros

# ---------------------------------------------------------------- inputs
T_WARM, T_COLD = 300.0, 1.0
CONTRACTION_AL, CONTRACTION_SI = 4.1e-3, 0.2e-3
MISMATCH = CONTRACTION_AL - CONTRACTION_SI
GATE_HALF, GATE_THICK, OXIDE_THICK = 30.0, 40.0, 10.0
HALF_CELL, SI_DEPTH = 400.0, 600.0
C11, C12, C44 = 166.0, 64.0, 80.0
E_AL, NU_AL, E_OX, NU_OX = 70.0, 0.35, 72.0, 0.17
XD, XU = 1100.0, 10500.0            # meV
XD_OTHER = -6000.0                  # meV, to show the uncertainty
MASS_T, MASS_L = 0.19, 0.92
FIELD = 10.0                        # meV/nm, equal to 0.1 MV/cm
YIELD_AL = 0.20                     # GPa, rough and cautious
SILICON_100 = (C11, C12, C11, C44)
SILICON_110 = ((C11 + C12) / 2 + C44, C12, C11, C44)


def isotropic(young, nu):
    lame = young * nu / ((1 + nu) * (1 - 2 * nu))
    shear = young / (2 * (1 + nu))
    return (lame + 2 * shear, lame, lame + 2 * shear, shear)


def plane_matrix(cxx, cxz, czz, cshear):
    return np.array([[cxx, cxz, 0], [cxz, czz, 0], [0, 0, cshear]])


def graded_axis(fine_end, end, h, largest):
    points, step = list(np.arange(0, fine_end + h / 2, h)), h
    while points[-1] < end:
        step = min(1.15 * step, largest)
        points.append(points[-1] + step)
    points[-1] = end
    if points[-1] - points[-2] < 0.3 * step:
        del points[-2]
    return np.array(points)


def strain_matrix(hx, hz, s, t):
    """Strain (exx, ezz, 2exz) from the 8 nodal displacements of a rectangle."""
    corner_s, corner_t = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    dx = corner_s * (1 + corner_t * t) / 2 / hx[:, None]
    dz = corner_t * (1 + corner_s * s) / 2 / hz[:, None]
    b = np.zeros((len(hx), 3, 8))
    b[:, 0, 0::2], b[:, 1, 1::2] = dx, dz
    b[:, 2, 0::2], b[:, 2, 1::2] = dz, dx
    return b


def cool_stack(h, silicon=SILICON_100, half_width=GATE_HALF, oxide_strain=0.0):
    """Finite-element elasticity of gate, oxide and silicon for x >= 0."""
    x = graded_axis(80.0, HALF_CELL, h, 5.0)
    z = np.concatenate([np.arange(-GATE_THICK - OXIDE_THICK, -h / 2, h),
                        graded_axis(20.0, SI_DEPTH, h, 60.0)])
    nx, nz = len(x) - 1, len(z) - 1
    xc, zc = (x[1:] + x[:-1]) / 2, (z[1:] + z[:-1]) / 2
    ix, iz = [q.ravel() for q in np.meshgrid(np.arange(nx), np.arange(nz),
                                             indexing="ij")]
    keep = (zc[iz] > -OXIDE_THICK) | (xc[ix] < half_width)
    ix, iz = ix[keep], iz[keep]
    layer = np.where(zc[iz] > 0, 0, np.where(zc[iz] > -OXIDE_THICK, 1, 2))
    oxide, metal = isotropic(E_OX, NU_OX), isotropic(E_AL, NU_AL)
    stiff = np.array([plane_matrix(*m) for m in (silicon, oxide, metal)])[layer]
    preload = np.array([0.0, (oxide[0] + 2 * oxide[1]) * oxide_strain,
                        (metal[0] + 2 * metal[1]) * MISMATCH])[layer]
    first = ix * (nz + 1) + iz
    nodes = np.stack([first, first + nz + 1, first + nz + 2, first + 1], axis=1)
    dofs = (2 * nodes[:, :, None] + np.array([0, 1])).reshape(-1, 8)
    hx, hz = np.diff(x)[ix], np.diff(z)[iz]
    ke, fe = np.zeros((len(ix), 8, 8)), np.zeros((len(ix), 8))
    weight, gauss = hx * hz / 4, 1 / np.sqrt(3)
    for s in (-gauss, gauss):
        for t in (-gauss, gauss):
            b = strain_matrix(hx, hz, s, t)
            ke += weight[:, None, None] * (np.swapaxes(b, 1, 2) @ stiff @ b)
            fe -= (weight * preload)[:, None] * (b[:, 0] + b[:, 1])
    size = 2 * (nx + 1) * (nz + 1)
    rows, cols = np.repeat(dofs, 8, axis=1), np.tile(dofs, (1, 8))
    matrix = coo_matrix((ke.ravel(), (rows.ravel(), cols.ravel())),
                        shape=(size, size)).tocsr()
    load = np.bincount(dofs.ravel(), fe.ravel(), minlength=size)
    side = np.concatenate([np.arange(nz + 1), nx * (nz + 1) + np.arange(nz + 1)])
    bottom = np.arange(nx + 1) * (nz + 1) + nz
    fixed = np.concatenate([2 * side, 2 * bottom + 1])
    free = np.setdiff1d(np.unique(dofs), fixed)
    u = np.zeros(size)
    u[free] = spsolve(matrix[free][:, free].tocsc(), load[free],
                      permc_spec="MMD_AT_PLUS_A")
    b = strain_matrix(hx, hz, 0.0, 0.0)
    strain = np.einsum("eab,eb->ea", b, u[dofs])
    stress = np.einsum("eab,eb->ea", stiff, strain)
    stress[:, :2] += preload[:, None]
    grid_strain, grid_stress = np.zeros((nx, nz, 3)), np.zeros((nx, nz, 3))
    grid_strain[ix, iz], grid_stress[ix, iz] = strain, stress
    in_si = layer == 0
    internal = np.einsum("eab,eb->ea", ke[in_si], u[dofs[in_si]])
    on_si = np.bincount(dofs[in_si].ravel(), internal.ravel(), minlength=size)
    top = int(np.argmin(np.abs(z)))
    surface = np.arange(nx + 1) * (nz + 1) + top
    gate = layer == 2
    sx, sz, sxz = stress[gate].T
    sy = metal[1] * (strain[gate, 0] + strain[gate, 1]) + preload[gate]
    mises = np.sqrt(((sx - sy)**2 + (sy - sz)**2 + (sz - sx)**2) / 2 + 3 * sxz**2)
    return SimpleNamespace(
        x=x, z=z, xc=xc, zc=zc, top=top, strain=grid_strain, stress=grid_stress,
        ux=u[2 * surface], fx=on_si[2 * surface], fz=on_si[2 * surface + 1],
        mises=np.average(mises, weights=(hx * hz)[gate]))


def at_depth(run, values, depth):
    rows = interp1d(run.zc[run.top:], values[:, run.top:], axis=1,
                    fill_value="extrapolate")
    return rows(depth)


def band_shift(strain, xd=XD):
    return xd * (strain[..., 0] + strain[..., 1]) + XU * strain[..., 1]


def mirrored(run, values):
    """Even function of x from values at the element centres."""
    return CubicSpline(np.concatenate([-run.xc[::-1], run.xc]),
                       np.concatenate([values[::-1], values]))


def deepest_well(x, v):
    minima, info = find_peaks(-v, prominence=1e-3)
    best = int(np.argmax(info["prominences"]))
    p, depth = minima[best], info["prominences"][best]
    escape = v[p] + depth
    left = right = p
    while left > 0 and v[left - 1] < escape:
        left -= 1
    while right < len(v) - 1 and v[right + 1] < escape:
        right += 1
    return SimpleNamespace(p=p, x=x[p], depth=depth, escape=escape,
                           left=left, right=right)


def leakage(v, start, energy, kinetic, dx):
    """WKB transmission to the right; zero if no allowed region is reached."""
    j = start
    while j < len(v) - 1 and v[j] < energy:
        j += 1
    action = 0.0
    while j < len(v) - 1 and v[j] >= energy:
        action += np.sqrt((v[j] - energy) / kinetic) * dx
        j += 1
    return 0.0 if j == len(v) - 1 else np.exp(-2 * action)


# ------------------------------------------- size of the metal's contraction
gamma, debye_t, bulk, molar_volume = 2.2, 400.0, 76e9, 1.0e-5
debye = quad(lambda q: q**3 / np.expm1(q), 1e-9, debye_t / T_WARM)[0]
thermal_energy = 9 * const.R * T_WARM * (T_WARM / debye_t)**3 * debye
gruneisen = gamma * thermal_energy / (3 * bulk * molar_volume)
assert abs(gruneisen / CONTRACTION_AL - 1) < 0.15   # rough material constants

# ------------------------------------------------ vertical state of the electron
unit = const.hbar**2 / (2 * const.m_e) / const.e * 1e21     # meV nm^2
dz = 0.05
depths = dz * np.arange(1, 801)
vertical = []
for mass in (MASS_L, MASS_T):
    kin = unit / mass
    e, psi = eigh_tridiagonal(2 * kin / dz**2 + FIELD * depths,
                              np.full(len(depths) - 1, -kin / dz**2),
                              select="i", select_range=(0, 0))
    mean = np.sum(depths * psi[:, 0]**2)
    airy = -ai_zeros(1)[0][0] * (kin * FIELD**2)**(1 / 3)
    assert abs(e[0] / airy - 1) < 2e-3
    assert abs(mean / (2 * airy / (3 * FIELD)) - 1) < 2e-3
    vertical.append((e[0], mean))
electron_depth = vertical[0][1]
confinement_splitting = vertical[1][0] - vertical[0][0]

# ------------------------------------------------------ elastic solution, tests
main = cool_stack(1.0)
coarse = cool_stack(2.0)
line = np.linspace(-200.0, 200.0, 801)
dx = line[1] - line[0]
strain_e = at_depth(main, main.strain, electron_depth)
stress_e = at_depth(main, main.stress, electron_depth)
profile = mirrored(main, band_shift(strain_e))(line)
contrast = np.ptp(profile)


def coarse_profile(run, xd=XD):
    return mirrored(run, band_shift(at_depth(run, run.strain, electron_depth),
                                    xd))(line)


base_coarse = coarse_profile(coarse)
mesh_change = np.max(np.abs(base_coarse - profile)) / contrast
assert mesh_change < 0.10     # corner singularity limits the coarse mesh

# gate tension is passed to the silicon as an inward pull
layer_h = np.diff(main.z)[:main.top]
tension_mid = np.sum(main.stress[0, :main.top, 0] * layer_h)
tension_far = np.sum(main.stress[-1, :main.top, 0] * layer_h)
pull = -np.sum(main.fx[1:-1])
assert tension_mid > 0 and pull > 0
assert abs(pull / (tension_mid - tension_far) - 1) < 0.05
exx = mirrored(main, strain_e[:, 0])
szz = mirrored(main, stress_e[:, 1])
assert exx(0.0) < 0 < exx(2 * GATE_HALF)

# response of silicon to harmonic surface stress
compliance = np.linalg.inv(plane_matrix(*SILICON_100))
s11, s13, s33, s55 = (compliance[0, 0], compliance[0, 1],
                      compliance[1, 1], compliance[2, 2])
b_factor = np.sqrt((2 * s13 + s55) / s11 + 2 * np.sqrt(s33 / s11))
fourier_error = 0.0
for n in range(1, 9):
    k = n * np.pi / HALF_CELL
    sin, cos = np.sin(k * main.x), np.cos(k * main.x)
    shear_amp = -2 / HALF_CELL * np.sum(main.fx * sin)
    normal_amp = -2 / HALF_CELL * np.sum(main.fz * cos)
    measured = k * 2 / HALF_CELL * trapezoid(main.ux * sin, main.x)
    terms = (-b_factor * s11 * shear_amp,
             (np.sqrt(s11 * s33) + s13) * normal_amp)
    scale = abs(terms[0]) + abs(terms[1])
    fourier_error = max(fourier_error, abs(measured - sum(terms)) / scale)
assert fourier_error < 0.03   # finite mesh and finite silicon depth

# local band-edge formula, fed with nodal forces and surface displacements
coef_strain = XD - (XD + XU) * C12 / C11
coef_stress = (XD + XU) / C11
near = np.where((main.x > 0.5) & (main.x < 70.0))[0]
szz_nodes = -main.fz[near] / 1.0              # node spacing is 1 nm here
exx_nodes = np.gradient(main.ux, main.x)[near]
local = coef_strain * exx_nodes + coef_stress * szz_nodes
columns = band_shift(at_depth(main, main.strain, 0.0))
direct = (columns[near - 1] + columns[near]) / 2
local_error = np.max(np.abs(local - direct)) / np.ptp(direct)
assert local_error < 0.04     # finite mesh

# uniform layers produce no lateral variation
blanket = band_shift(cool_stack(2.0, half_width=HALF_CELL).strain[:, coarse.top:])
blanket_max = np.max(np.abs(blanket))
with_oxide = coarse_profile(cool_stack(2.0, oxide_strain=-2e-4))
oxide_change = np.max(np.abs(with_oxide - base_coarse))
assert blanket_max < 1e-6 and oxide_change < 1e-6

# ------------------------------------------------------------ lateral bound state
well = deepest_well(line, profile)
capped = np.full_like(profile, well.escape)
capped[well.left:well.right + 1] = profile[well.left:well.right + 1]
kinetic = unit / MASS_T
levels = eigh_tridiagonal(2 * kinetic / dx**2 + capped,
                          np.full(len(line) - 1, -kinetic / dx**2),
                          eigvals_only=True, select="i", select_range=(0, 5))
count = int(np.sum(levels < well.escape))
window = line[-1] - line[0]
order = np.arange(1, 181)
basis = np.sqrt(2 / window) * np.sin(np.pi * np.outer(line - line[0], order)
                                    / window)
hamiltonian = (np.diag(kinetic * (np.pi * order / window)**2)
               + basis.T @ (capped[:, None] * basis) * dx)
sine_level = np.linalg.eigvalsh(hamiltonian)[0]
assert abs(sine_level - levels[0]) < 0.02
binding = well.escape - levels[0]
kt = const.k * T_COLD / const.e * 1e3
assert binding > kt
leak_right = leakage(profile, well.p, levels[0], kinetic, dx)
leak_left = leakage(profile[::-1], len(line) - 1 - well.p, levels[0], kinetic, dx)

# ------------------------------------------------------------- neglected effects
other = mirrored(main, band_shift(strain_e, XD_OTHER))(line)
well_other = deepest_well(line, other)
run110 = coarse_profile(cool_stack(2.0, silicon=SILICON_110))
well110, well100 = deepest_well(line, run110), deepest_well(line, base_coarse)
valley_split = np.max(np.abs(XU * (strain_e[:, 0] - strain_e[:, 1])))
height = OXIDE_THICK + electron_depth
fraction = quad(lambda s: height / np.pi / (s**2 + height**2),
                -GATE_HALF, GATE_HALF)[0]

# ------------------------------------------------------------------------ output
print(f"cooling from {T_WARM:.0f} K to {T_COLD:.0f} K")
print(f"contraction: Al {CONTRACTION_AL*1e3:.1f}e-3, Si {CONTRACTION_SI*1e3:.1f}e-3,"
      f" mismatch {MISMATCH*1e3:.1f}e-3")
print(f"Grueneisen-Debye estimate for Al: {gruneisen*1e3:.2f}e-3")
print(f"gate width {2*GATE_HALF:.0f} nm, thickness {GATE_THICK:.0f} nm,"
      f" oxide {OXIDE_THICK:.0f} nm")
print(f"Si C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Young modulus, Poisson ratio: Al {E_AL:.0f} GPa, {NU_AL};"
      f" SiO2 {E_OX:.0f} GPa, {NU_OX}")
print(f"deformation potentials Xd, Xu: {XD/1e3:.1f}, {XU/1e3:.1f} eV")
print(f"masses m_t, m_l: {MASS_T}, {MASS_L} electron masses")
print(f"vertical field {FIELD/100:.1f} MV/cm, mean depth {electron_depth:.2f} nm")
print(f"tension of gate plus oxide at mid-gate: {tension_mid:.2f} N/m")
print(f"inward pull on half of the silicon surface: {pull:.2f} N/m")
print(f"response factor b: {b_factor:.3f}")
print(f"band coefficient of exx: {coef_strain/1e3:.2f} eV")
print(f"band coefficient of szz: {coef_stress:.1f} meV/GPa")
print("x (nm), exx (1e-4), szz (MPa), strain part, stress part, dE (meV)")
for position in (0, 10, 20, 25, 30, 35, 40, 50, 60, 80, 120):
    a, s = float(exx(position)), float(szz(position))
    total = float(np.interp(position, line, profile))
    print(f"{position:4d} {a*1e4:7.2f} {s*1e3:8.1f} {coef_strain*a:7.2f}"
          f" {coef_stress*s:7.2f} {total:7.2f}")
print(f"full range of dE: {contrast:.2f} meV")
print(f"deepest well: a minimum at x = {well.x:.1f} nm, dE = {profile[well.p]:.2f} meV")
print(f"well extends from {line[well.left]:.1f} to {line[well.right]:.1f} nm")
print(f"escape energy {well.escape:.2f} meV, well depth {well.depth:.2f} meV")
print(f"lowest level {levels[0]:.2f} meV, binding {binding:.2f} meV")
print(f"levels below escape: {count} (of at most 6 sought)")
print(f"kT at {T_COLD:.0f} K: {kt:.3f} meV; binding/kT = {binding/kt:.1f}")
print(f"WKB transmission per attempt, left and right: {leak_left:.1e},"
      f" {leak_right:.1e}")
print(f"blanket metal film, largest dE: {blanket_max:.0e} meV")
print(f"effect of uniform oxide mismatch: {oxide_change:.0e} meV")
print(f"mesh change/range {100*mesh_change:.1f} %, Fourier error"
      f" {100*fourier_error:.1f} %, local error {100*local_error:.1f} %")
print(f"mean von Mises stress in gate: {main.mises*1e3:.0f} MPa;"
      f" rough yield stress {YIELD_AL*1e3:.0f} MPa")
print(f"well depth if scaled down to yield:"
      f" {well.depth*min(1, YIELD_AL/main.mises):.2f} meV")
print(f"with Xd = {XD_OTHER/1e3:.0f} eV: well at |x| = {abs(well_other.x):.1f} nm,"
      f" depth {well_other.depth:.2f} meV, dE(0) = {other[len(line)//2]:.2f} meV")
print(f"coarse mesh, x along [100]: well at |x| = {abs(well100.x):.1f} nm,"
      f" depth {well100.depth:.2f} meV")
print(f"coarse mesh, x along [110]: well at |x| = {abs(well110.x):.1f} nm,"
      f" depth {well110.depth:.2f} meV")
for half in (20.0, 50.0):
    varied = deepest_well(line, coarse_profile(cool_stack(2.0, half_width=half)))
    print(f"coarse mesh, gate width {2*half:.0f} nm: well at |x| ="
          f" {abs(varied.x):.1f} nm, depth {varied.depth:.2f} meV")
print(f"largest strain splitting of x and z valleys: {valley_split:.1f} meV")
print(f"confinement splitting of these valleys: {confinement_splitting:.1f} meV")
print(f"gate potential offset matching the well depth, if oxide and silicon had equal permittivity: {well.depth/fraction:.1f} mV")
print("finished without a failed check")
```

It prints:

```
cooling from 300 K to 1 K
contraction: Al 4.1e-3, Si 0.2e-3, mismatch 3.9e-3
Grueneisen-Debye estimate for Al: 4.24e-3
gate width 60 nm, thickness 40 nm, oxide 10 nm
Si C11, C12, C44: 166, 64, 80 GPa
Young modulus, Poisson ratio: Al 70 GPa, 0.35; SiO2 72 GPa, 0.17
deformation potentials Xd, Xu: 1.1, 10.5 eV
masses m_t, m_l: 0.19, 0.92 electron masses
vertical field 0.1 MV/cm, mean depth 2.50 nm
tension of gate plus oxide at mid-gate: 1.36 N/m
inward pull on half of the silicon surface: 1.35 N/m
response factor b: 1.731
band coefficient of exx: -3.37 eV
band coefficient of szz: 69.9 meV/GPa
x (nm), exx (1e-4), szz (MPa), strain part, stress part, dE (meV)
   0   -5.47    -58.4    1.84   -4.08   -2.24
  10   -4.55    -53.5    1.54   -3.74   -2.20
  20   -2.39    -22.4    0.81   -1.57   -0.76
  25   -1.92     15.1    0.65    1.06    1.70
  30   -1.72     50.4    0.58    3.52    4.10
  35   -0.32     52.8    0.11    3.69    3.80
  40    1.17     34.8   -0.40    2.43    2.04
  50    1.78     11.4   -0.60    0.79    0.19
  60    1.41      4.4   -0.48    0.31   -0.17
  80    0.81      1.0   -0.27    0.07   -0.20
 120    0.35      0.1   -0.12    0.01   -0.11
full range of dE: 6.58 meV
deepest well: a minimum at x = -5.5 nm, dE = -2.24 meV
well extends from -31.5 to 31.5 nm
escape energy 4.33 meV, well depth 6.58 meV
lowest level -1.51 meV, binding 5.85 meV
levels below escape: 3 (of at most 6 sought)
kT at 1 K: 0.086 meV; binding/kT = 67.8
WKB transmission per attempt, left and right: 0.0e+00, 0.0e+00
blanket metal film, largest dE: 3e-12 meV
effect of uniform oxide mismatch: 2e-14 meV
mesh change/range 2.1 %, Fourier error 0.3 %, local error 0.4 %
mean von Mises stress in gate: 282 MPa; rough yield stress 200 MPa
well depth if scaled down to yield: 4.66 meV
with Xd = -6 eV: well at |x| = 19.5 nm, depth 1.46 meV, dE(0) = 2.65 meV
coarse mesh, x along [100]: well at |x| = 5.5 nm, depth 6.51 meV
coarse mesh, x along [110]: well at |x| = 1.0 nm, depth 6.68 meV
coarse mesh, gate width 40 nm: well at |x| = 0.0 nm, depth 5.79 meV
coarse mesh, gate width 100 nm: well at |x| = 0.0 nm, depth 8.73 meV
largest strain splitting of x and z valleys: 5.7 meV
confinement splitting of these valleys: 26.0 meV
gate potential offset matching the well depth, if oxide and silicon had equal permittivity: 8.8 mV
finished without a failed check
```
